# Copolymer composition, run lengths and drift in the terminal model

Two monomers, M₁ and M₂, add irreversibly to growing chains. Each section poses a problem and solves it; wherever a line begins with **Predict**, write down an answer before reading further.

**Premises and notation**

- All active centres are alike, and the rate constant $k_{ij}$ for adding monomer $j$ depends on the last unit $i$ of the chain and on $j$, and on nothing else. This is the terminal model.
- Each addition is first order in the monomer and in the chain ends. $[P_i]$ is the concentration of chains ending in unit $i$.
- The reactivity ratios compare adding the same monomer with adding the other one: $r_1=k_{11}/k_{12}$ and $r_2=k_{22}/k_{21}$. All rate constants are positive.
- The monomers share one well-mixed phase of constant volume. Their mole fractions there are $f_1$ and $f_2=1-f_1$.
- $F_1$ and $F_2=1-F_1$ are the mole fractions in the polymer being formed at a given moment.
- Chains are long and switch many times between the two kinds of unit. Results are taken in the limit where the first and last steps of a chain no longer count.
- The monomer concentrations are treated as constant while one chain grows.

## Problem 1. How many chains end in each unit?

Find $[P_2]/[P_1]$ without solving any rate equation for the chain ends.

**Predict:** a chain has just switched from unit 1 to unit 2. Which kind of switch must come next?

### Solution

The next switch must go from 2 to 1. The two kinds of switch alternate along a chain, so their numbers differ by at most one. When each chain switches many times, the two rates of switching are therefore equal:

$$k_{12}[P_1][M_2]=k_{21}[P_2][M_1].$$

Hence

$$\frac{[P_2]}{[P_1]}=\frac{k_{12}[M_2]}{k_{21}[M_1]}.$$

## Problem 2. What polymer does a given monomer mixture make?

Use the balance to express $d[M_1]/d[M_2]$ through the monomer concentrations and the reactivity ratios.

**Predict:** four rate constants enter. How many independent combinations of them can survive in the ratio of the two consumption rates?

### Solution

Each monomer is consumed by both kinds of chain end:

$$-\frac{d[M_1]}{dt}=k_{11}[P_1][M_1]+k_{21}[P_2][M_1],$$

$$-\frac{d[M_2]}{dt}=k_{12}[P_1][M_2]+k_{22}[P_2][M_2].$$

In the first line, the balance replaces $k_{21}[P_2][M_1]$ by $k_{12}[P_1][M_2]$. The right side becomes $k_{12}[P_1]\,(r_1[M_1]+[M_2])$.

In the second line, insert $[P_2]$ from Problem 1. The right side becomes $k_{12}[P_1][M_2]\,(1+r_2[M_2]/[M_1])$.

The common factor $k_{12}[P_1]$ cancels on division, which gives the Mayo–Lewis equation:

$$\boxed{\frac{d[M_1]}{d[M_2]}=\frac{[M_1]}{[M_2]}\;\frac{r_1[M_1]+[M_2]}{[M_1]+r_2[M_2]}}$$

Two combinations survive, $r_1$ and $r_2$. The left side equals $F_1/F_2$, because what leaves the monomer mixture enters the polymer. In mole fractions,

$$F_1=\frac{f_1(r_1f_1+f_2)}{D},\qquad F_2=\frac{f_2(f_1+r_2f_2)}{D},$$

$$D=r_1f_1^2+2f_1f_2+r_2f_2^2.$$

## Problem 3. How long are the runs?

A run is an unbroken sequence of like units. Find the number-average length $\nu_1$ of runs of unit 1, and likewise $\nu_2$.

**Predict:** if the monomer ratio $[M_1]/[M_2]$ doubles, does $\nu_1$ double?

### Solution

A chain ending in unit 1 adds another M₁ with probability

$$p=\frac{k_{11}[M_1]}{k_{11}[M_1]+k_{12}[M_2]}=\frac{r_1[M_1]}{r_1[M_1]+[M_2]}.$$

A run has exactly $n$ units if $n-1$ such additions are followed by a switch. Its probability is $p^{\,n-1}(1-p)$, so

$$\nu_1=\sum_{n=1}^{\infty}n\,p^{\,n-1}(1-p)=\frac{1}{1-p}.$$

Inserting $p$, and exchanging the labels for the other monomer,

$$\boxed{\nu_1=1+r_1\frac{[M_1]}{[M_2]},\qquad \nu_2=1+r_2\frac{[M_2]}{[M_1]}}$$

Doubling the monomer ratio doubles $\nu_1-1$, not $\nu_1$.

**Predict:** runs of the two kinds alternate. What must $\nu_1/\nu_2$ be?

In a long chain there are as many runs of one kind as of the other, so the numbers of units stand in the ratio $F_1/F_2=\nu_1/\nu_2$. Dividing the two boxed expressions gives the Mayo–Lewis equation again, this time from counting runs.

Multiplying the excess lengths removes the monomer ratio:

$$(\nu_1-1)(\nu_2-1)=r_1r_2.$$

The product of the excess lengths is thus the same at every monomer composition.

## Problem 4. When does the polymer copy the monomer mixture?

Find the azeotrope, the composition with $F_1=f_1$ and both monomers present. State when it exists.

**Predict:** if both kinds of chain end prefer M₁, can there be an azeotrope?

### Solution

Since both pairs of fractions sum to one,

$$F_1-f_1=F_1(f_1+f_2)-f_1(F_1+F_2)=F_1f_2-F_2f_1.$$

Insert the fractions from Problem 2:

$$F_1-f_1=\frac{f_1f_2\,[(1-r_2)f_2-(1-r_1)f_1]}{D}.$$

With both monomers present, the bracket must vanish. Setting $f_2=1-f_1$ gives the azeotrope, called $\delta$ from here on:

$$\boxed{\delta=\frac{1-r_2}{2-r_1-r_2}}$$

The vanishing bracket also says $f_1/f_2=(1-r_2)/(1-r_1)$ when $r_1\neq1$. This ratio is positive if both reactivity ratios lie below 1 or both lie above 1. If one lies above 1 and the other below, there is no azeotrope. That is the case in the prediction: both ends prefer M₁ when $r_1>1$ and $r_2<1$. If exactly one reactivity ratio equals 1, the bracket vanishes at a pure monomer, which is excluded. If both equal 1, it vanishes at every composition.

As an example, take a model pair with assumed ratios $r_1$ = 0.5 and $r_2$ = 0.3. Both lie below 1, and the azeotrope is at $f_1$ = 0.583.

## Problem 5. How does the monomer mixture drift?

Close the reactor, so that no monomer is added. Let $x$ be the fraction of all monomer molecules, of both kinds together, that has been converted. Find the equation for $f_1(x)$ and integrate it.

**Predict:** if the polymer is richer in M₁ than the monomer mixture, which way does $f_1$ move?

### Solution

Let $M=[M_1]+[M_2]$, with starting value $M_0$, so that $M=M_0(1-x)$. A small change $dM$ removes M₁ in the proportion $F_1$:

$$d(f_1M)=F_1\,dM,\qquad\text{so}\qquad M\,df_1=(F_1-f_1)\,dM.$$

Since $dM/M=-dx/(1-x)$,

$$\boxed{\frac{df_1}{dx}=\frac{f_1-F_1}{1-x}}$$

If $F_1>f_1$, then $f_1$ falls.

To integrate, use $d\ln M=df_1/(F_1-f_1)$. Let $s=2-r_1-r_2$, and assume $r_1\neq1$, $r_2\neq1$, $s\neq0$ and a start with both monomers present and $f_1\neq\delta$. Problem 4 gives

$$F_1-f_1=\frac{s\,f_1f_2(\delta-f_1)}{D}.$$

**Predict:** the denominator of the reciprocal has three simple zeros. Which three powers can appear in the integrated result?

Write the reciprocal in partial fractions:

$$\frac{D}{s\,f_1f_2(\delta-f_1)}=\frac{\alpha}{f_1}-\frac{\beta}{f_2}+\frac{\gamma}{\delta-f_1}.$$

- At $f_1=0$, $D=r_2$ and $s\delta=1-r_2$, so $\alpha=r_2/(1-r_2)$.
- At $f_1=1$, $D=r_1$ and $s(\delta-1)=-(1-r_1)$, so $\beta=r_1/(1-r_1)$.
- At $f_1=\delta$, the condition $F_1=f_1$ gives $D=r_1\delta+1-\delta=(1-r_1r_2)/s$. With $\delta(1-\delta)=(1-r_1)(1-r_2)/s^2$,

$$\gamma=\frac{1-r_1r_2}{(1-r_1)(1-r_2)}.$$

Integrating from the starting fractions $f_{1,0}$ and $f_{2,0}$ gives powers of $f_1$, $f_2$ and $f_1-\delta$. This is the Meyer–Lowry form:

$$\boxed{1-x=\left(\frac{f_1}{f_{1,0}}\right)^{\alpha}\left(\frac{f_2}{f_{2,0}}\right)^{\beta}\left(\frac{f_{1,0}-\delta}{f_1-\delta}\right)^{\gamma}}$$

The mixture cannot cross $\delta$, because the drift vanishes there, so the last bracket stays positive.

The sign of $s$ decides what an azeotrope does to its neighbours. If both reactivity ratios lie below 1, then $s>0$. A mixture with $f_1>\delta$ has $F_1<f_1$, so $f_1$ rises and moves away from $\delta$; below $\delta$ it falls away. If both lie above 1, the signs reverse and the mixture moves towards $\delta$.

## Problem 6. What does a product near 1 imply?

First set $r_1r_2=1$. Then let the product differ slightly from 1, and find the effect on the runs at a fixed polymer composition.

**Predict:** for $r_1r_2=1$, does the last unit still influence which monomer comes next?

### Solution

With $r_2=1/r_1$, a chain ending in unit 2 adds M₁ with probability

$$\frac{[M_1]}{[M_1]+r_2[M_2]}=\frac{r_1[M_1]}{r_1[M_1]+[M_2]}=p.$$

This equals the probability for a chain ending in unit 1. The last unit has lost its influence on the choice, and the units follow one another at random. The Mayo–Lewis equation reduces to $F_1/F_2=r_1f_1/f_2$, and the run length becomes $\nu_1=1+F_1/F_2=1/F_2$. For $r_1\neq1$ one reactivity ratio lies above 1 and the other below, so there is no azeotrope. The exponent $\gamma$ is zero, and the third factor of the Meyer–Lowry form drops out.

Now let $q=r_1r_2$ be any positive number and fix $Y=F_1/F_2$. Put $u=\nu_1-1$. Problem 3 gives $\nu_2=1+q/u$ and $\nu_1=Y\nu_2$, hence

$$u^2+(1-Y)u-qY=0.$$

The product of the two roots is negative, so one root is positive:

$$\nu_1=1+\frac{Y-1+\sqrt{(Y-1)^2+4qY}}{2}.$$

At fixed composition, the run length depends on the product $q$ and not on $r_1$ and $r_2$ separately. It increases with $q$, so $q<1$ gives shorter runs than random order. Differentiating at $q=1$ gives $du/dq=Y/(1+Y)=F_1$. To first order in $1-q$,

$$\nu_1\approx\frac{1}{F_2}-F_1(1-q).$$

## Problem 7. Ethylene and propylene on a metallocene

Let ethylene be M₁ and propylene M₂. The model metallocene has one kind of site and obeys the premises above, with assumed reactivity ratios $r_1$ = 12 and $r_2$ = 0.08. The numbers below belong to this model.

The polymer is to start at an ethylene fraction $F_1$ = 0.6. The closed reactor is stopped when the polymer being formed has reached $F_1$ = 0.5. Find the monomer mixtures, the run lengths and the conversion at the stop.

**Predict:** is there an azeotrope at which the composition would hold itself constant?

### Solution

**Azeotrope.** The product is $r_1r_2$ = 0.960, close to 1, but the individual values decide. One lies above 1 and the other below, so no azeotrope exists. The formula returns $\delta$ = −0.0913, which is not a mole fraction but still serves as a constant in the Meyer–Lowry form.

**Runs and monomer mixtures.** For each target composition, $Y=F_1/F_2$ and $q$ give $\nu_1$ by Problem 6. Then $\nu_2=\nu_1/Y$, and the monomer ratio follows from $[M_1]/[M_2]=(\nu_1-1)/r_1$.

| Quantity | Start | Stop |
|---|---|---|
| Ethylene fraction in new polymer, $F_1$ | 0.6 | 0.5 |
| Monomer ratio, $[M_1]/[M_2]$ | 0.123 | 0.0816 |
| Ethylene fraction in monomer mixture, $f_1$ | 0.110 | 0.0755 |
| Mean ethylene run, $\nu_1$ | 2.48 | 1.98 |
| Mean propylene run, $\nu_2$ | 1.65 | 1.98 |

At the start, random order with the same composition would give $\nu_1$ = 2.500. The model gives 2.476, and the first-order formula gives 2.476. The runs are slightly shorter than random because $r_1r_2<1$.

**Predict:** the polymer is much richer in ethylene than the monomer mixture. Will the stop come before or after half of the monomer is converted?

**Conversion.** The exponents are $\alpha$ = 0.0870, $\beta$ = −1.09 and $\gamma$ = −0.00395. Inserting the two monomer fractions into the Meyer–Lowry form gives a conversion at the stop of $x$ = 7.13 %, well before half. The third factor equals 0.99927: with the product near 1, it hardly alters the result.

**Composition of the collected polymer.** The ethylene that has left the monomer mixture is in the polymer, so the mean fraction is

$$\bar F_1=\frac{f_{1,0}-(1-x)f_1}{x}.$$

This gives 0.553, between the starting and final values.

**Predict:** suppose the reactor is opened to a feed that holds both monomer concentrations at their starting values. Should this feed have the composition of the monomer mixture?

**Constant composition.** Each monomer must be replaced at the rate at which it is consumed. The feed must therefore have the composition of the polymer, with an ethylene fraction of 0.6, while the mixture in the reactor stays at 0.110. With both concentrations constant, the Mayo–Lewis equation keeps $F_1$ constant, and the run lengths stay at their starting values as well.